**Cole-Cole relaxation: infinite integrated time, finite logarithmic mean**

For the normalized response \(1/[1+(i\omega\tau)^\alpha]\) with \(0<\alpha<1\), the integral of the relaxation function \(\Phi(t)\) diverges, while the mean of \(\ln\tau'\) over the spectrum of relaxation times \(\tau'\) equals \(\ln\tau\). The program obtains \(\Phi\) by numerical Laplace inversion, without using the spectrum, and asserts that the two agree for \(\alpha=0.3\), 0.5 and 0.8. It also asserts the growth law of the truncated integral, the fractional moments, the logarithmic mean and variance of the decay, and the position of the loss peak. Debye relaxation, \(\alpha=1\), serves as a control and gives an integral equal to \(\tau\). For a model film with \(\alpha=0.5\) and \(\tau=10\) ms, the output shows the integrated time rising from 0.10 s to 11.3 s as the window grows from 1 s to 10,000 s. Cutting the spectrum at 0.2 to 0.4 eV above the median barrier gives arithmetic means from 0.30 s to 14.6 s, while the logarithmic mean shifts by at most 0.13. The last lines estimate leakage, breakdown margin, dipole saturation, temperature drift, charge injection and circuit delay from rough material values.

## Numerical verification

```python
# Result under test: for the Cole-Cole function 1/(1+(i w tau)^alpha), alpha<1,
# the integral of the relaxation function Phi(t) diverges, while the mean of
# ln(tau') over the relaxation-time spectrum is finite and equals ln(tau).
# Symbols: alpha = width exponent (1 is Debye), tau = Cole-Cole time,
# u = ln(tau'/tau), g(u) = spectrum, x = t/tau, Phi = normalized polarization
# left after removal of a field that was applied for an unlimited time.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx, gamma


def cole_cole(s, alpha):
    return 1.0 / (1.0 + s**alpha)


def spectrum(u, alpha):
    return np.sin(np.pi*alpha) / (
        2*np.pi*(np.cosh(alpha*u) + np.cos(np.pi*alpha)))


def phi_inverted(x, alpha, terms=24):
    """Phi by numerical Laplace inversion (Talbot contour), no spectrum."""
    x = np.atleast_1d(np.asarray(x, dtype=float))
    angle = np.arange(1, terms)*np.pi/terms
    cot = 1/np.tan(angle)
    nodes = np.concatenate(([2*terms/5 + 0j],
                            2*terms/5*angle*(cot + 1j)))
    weights = np.concatenate(([0.5 + 0j],
                              1 + 1j*angle*(1 + cot**2) - 1j*cot))
    weights = weights*np.exp(nodes)
    s = nodes[None, :]/x[:, None]
    transform = s**(alpha - 1)/(1 + s**alpha)
    return 0.4/x*np.sum((weights*transform).real, axis=1)


def integrated_time(x_end, alpha):
    """Integral of Phi from 0 to x_end in units of tau, by quadrature."""
    v = np.linspace(-60, np.log(x_end), 6001)
    return simpson(phi_inverted(np.exp(v), alpha)*np.exp(v), x=v)


step = 0.02
u = np.arange(-10000, 10001)*step
log_mean_decay = {}
growth_ratio = {}
for alpha in (0.3, 0.5, 0.8):
    g = spectrum(u, alpha)
    # spectrum reproduces the permittivity and the inverted decay
    for w in (0.01, 1.0, 30.0):
        from_spectrum = step*np.sum(g/(1 + 1j*w*np.exp(u)))
        assert abs(from_spectrum - cole_cole(1j*w, alpha)) < 1e-8
    for x in (0.01, 1.0, 300.0):
        from_spectrum = step*np.sum(g*np.exp(-x*np.exp(-u)))
        assert abs(from_spectrum - phi_inverted(x, alpha)[0]) < 1e-8
    # power-law tail and growth of the integral without limit
    far = np.exp(45.0)
    tail = far**(-alpha)/gamma(1 - alpha)
    assert abs(phi_inverted(far, alpha)[0]/tail - 1) < 1e-4
    law = far**(1 - alpha)/gamma(2 - alpha)
    growth_ratio[alpha] = integrated_time(far, alpha)/law
    assert abs(growth_ratio[alpha] - 1) < 1e-4
    # low-frequency loss divided by frequency
    w = 1e-20
    loss_time = -cole_cole(1j*w, alpha).imag/w
    loss_law = np.sin(np.pi*alpha/2)*w**(alpha - 1)
    assert abs(loss_time/loss_law - 1) < 1e-5
    # fractional moments of the spectrum
    for p in (alpha/2, -alpha/3):
        moment = step*np.sum(g*np.exp(p*u))
        formula = np.sin(np.pi*p)/(alpha*np.sin(np.pi*p/alpha))
        assert abs(moment/formula - 1) < 1e-6
    # log moments of the decay, from the inverted Phi alone
    excess = phi_inverted(np.exp(u), alpha) - np.heaviside(-u, 0.5)
    mean_log = step*np.sum(excess)
    var_log = step*np.sum(2*u*excess) - mean_log**2
    log_mean_decay[alpha] = mean_log
    assert abs(mean_log + np.euler_gamma) < 1e-6
    var_formula = np.pi**2/3*(1/alpha**2 - 1) + np.pi**2/6
    assert abs(var_log - var_formula) < 1e-3  # kink at u=0, error ~ step^2
    # loss peak
    peak = minimize_scalar(
        lambda y: cole_cole(1j*np.exp(y), alpha).imag,
        bounds=(-3, 4), method="bounded", options={"xatol": 1e-9})
    assert abs(peak.x) < 1e-5

# control: Debye relaxation has a finite integral equal to tau
debye_integral = integrated_time(30.0, 1.0)
assert abs(debye_integral - 1) < 1e-6


# closed forms for alpha = 1/2
def phi_half(x):
    return erfcx(np.sqrt(x))


def integral_half(x):
    return 2*np.sqrt(x/np.pi) - 1 + erfcx(np.sqrt(x))


def decay_rate_half(x):
    return 1/np.sqrt(np.pi*x) - erfcx(np.sqrt(x))


for x in (0.1, 3.0, 1e4):
    assert abs(phi_inverted(x, 0.5)[0] - phi_half(x)) < 1e-9
    assert abs(integrated_time(x, 0.5)/integral_half(x) - 1) < 1e-6
    dx = 1e-3*x
    slope = (phi_half(x - dx) - phi_half(x + dx))/(2*dx)
    assert abs(slope/decay_rate_half(x) - 1) < 1e-4

# after finite poling the area under the remaining polarization is finite
# and equals the integral of Phi over the poling time
x_pole = 100.0
v = np.linspace(-60, np.log(1e10), 8001)
x = np.exp(v)
area = simpson((phi_half(x) - phi_half(x + x_pole))*x, x=v)
# the finite upper limit leaves out a relative part of about 5e-5
assert abs(area/integral_half(x_pole) - 1) < 2e-4

# worked example: rough values for a polar glassy polymer film
alpha, tau, strength, eps_inf = 0.5, 1e-2, 2.0, 3.0
thickness, voltage, temperature = 100e-9, 1.0, 300.0
field = voltage/thickness
kT = const.k*temperature
kT_eV = kT/const.e
slow_charge = const.epsilon_0*strength*field
print(f"alpha = {alpha}, tau = {tau*1e3:.1f} ms")
print(f"strength = {strength}, eps_inf = {eps_inf}")
print(f"thickness = {thickness*1e9:.0f} nm, voltage = {voltage} V")
print(f"temperature = {temperature:.0f} K, kT = {kT_eV:.5f} eV")
print(f"field = {field/1e8:.2f} MV/cm")
print(f"loss peak frequency = {1/(2*np.pi*tau):.2f} Hz")
print(f"initial slow charge = {slow_charge*100:.5f} uC/cm2")
for window in (1.0, 1e2, 1e4):
    x = window/tau
    total = tau*integrated_time(x, alpha)
    apparent = total/(1 - phi_half(x))
    print(f"window or poling time {window:.0f} s:")
    print(f"  Phi = {phi_half(x):.4e}")
    print(f"  charge left after unlimited poling = {slow_charge*100*phi_half(x):.3e} uC/cm2")
    print(f"  integrated time = {total:.4f} s")
    print(f"  apparent mean after this poling, unlimited record = {apparent:.4f} s")
for frequency in (1.0, 1e-2, 1e-4):
    w = 2*np.pi*frequency
    loss_time = -cole_cole(1j*w*tau, alpha).imag/w
    print(f"loss/(strength*omega) at {frequency:g} Hz = {loss_time:.4f} s")
sd_log = np.pi*np.sqrt((1/alpha**2 - 1)/3)
print(f"sd of ln tau' = {sd_log:.4f} = {sd_log/np.log(10):.3f} decades")
print(f"decay: <ln(t/tau)> = {log_mean_decay[alpha]:.5f}")
geometric_decay = tau*np.exp(log_mean_decay[alpha])
print(f"decay: exp<ln t> = {geometric_decay*1e3:.3f} ms")
print(f"Debye control: integral/tau = {debye_integral:.6f}")
for a in growth_ratio:
    print(f"alpha {a}: integral/growth law = {growth_ratio[a]:.6f}")

# spectrum cut at a highest barrier, thermally activated times
print(f"barrier sd = {sd_log*kT_eV:.4f} eV")
for cut_eV in (0.2, 0.3, 0.4):
    cut = cut_eV/kT_eV
    grid = np.linspace(-90, cut, 20001)
    part = spectrum(grid, alpha)
    weight = simpson(part, x=grid)
    mean_ratio = simpson(part*np.exp(grid), x=grid)/weight
    log_shift = simpson(part*grid, x=grid)/weight
    root = np.exp(cut/2)
    closed = (root - np.arctan(root))/np.arctan(root)
    assert abs(mean_ratio/closed - 1) < 1e-6
    print(f"cut {cut_eV} eV above median: mean = {tau*mean_ratio:.4f} s,"
          f" <u> = {log_shift:.4f}")

# sizes of neglected effects, from rough typical material values
conductivity = 1e-15       # S/m
breakdown = 3e8            # V/m
dipole_debye = 1.7
attempt_time = 1e-13       # s
injection_barrier = 2.0    # eV
area_pad, resistance = 1e-6, 50.0   # m2, ohm
leak_rate = conductivity/(const.epsilon_0*strength)
x_leak = brentq(lambda y: decay_rate_half(y)/tau - leak_rate, 1, 1e6)
print(f"rough conductivity = {conductivity/100:.0e} S/cm")
print(f"leakage = absorption current at {x_leak*tau:.1f} s of poling")
print(f"rough breakdown {breakdown/1e8:.0f} MV/cm,"
      f" margin = {breakdown/field:.0f}")
dipole = dipole_debye*1e-21/const.c
local_field = field*(eps_inf + strength + 2)/3
orientation = dipole*local_field/kT
print(f"rough dipole {dipole_debye} D: energy/kT = {orientation:.4f},"
      f" saturation = {orientation**2/15:.1e}")
median_barrier = kT_eV*np.log(tau/attempt_time)
drift = median_barrier/(kT_eV*temperature)
print(f"rough attempt time = {attempt_time:.0e} s,"
      f" median barrier = {median_barrier:.3f} eV")
print(f"drift of tau = {100*drift:.1f} % per K")
below = 2/np.pi*np.arctan(np.sqrt(attempt_time/tau))
print(f"spectral weight below attempt time = {below:.1e}")
phi_J = injection_barrier*const.e
exit_J = (injection_barrier - voltage)*const.e
wkb = (4*np.sqrt(2*const.m_e)/(3*const.hbar*const.e*field)
       * (phi_J**1.5 - exit_J**1.5))
print(f"rough injection barrier = {injection_barrier} eV,"
      f" tunnel exponent = {wkb:.0f}")
lowering = np.sqrt(const.e*field/(4*np.pi*const.epsilon_0*eps_inf))
richardson = 4*np.pi*const.m_e*const.k**2*const.e/const.h**3
thermionic = richardson*temperature**2*np.exp(
    -(injection_barrier - lowering)/kT_eV)
print(f"thermionic current = {thermionic/1e4:.1e} A/cm2,"
      f" ohmic = {conductivity*field/1e4:.1e} A/cm2")
capacitance = const.epsilon_0*(eps_inf + strength)*area_pad/thickness
print(f"RC of 1 mm2 pad with {resistance:.0f} ohm ="
      f" {resistance*capacitance*1e9:.1f} ns")
print("all good")
```

Output:

```
alpha = 0.5, tau = 10.0 ms
strength = 2.0, eps_inf = 3.0
thickness = 100 nm, voltage = 1.0 V
temperature = 300 K, kT = 0.02585 eV
field = 0.10 MV/cm
loss peak frequency = 15.92 Hz
initial slow charge = 0.01771 uC/cm2
window or poling time 1 s:
  Phi = 5.6141e-02
  charge left after unlimited poling = 9.942e-04 uC/cm2
  integrated time = 0.1034 s
  apparent mean after this poling, unlimited record = 0.1095 s
window or poling time 100 s:
  Phi = 5.6416e-03
  charge left after unlimited poling = 9.990e-05 uC/cm2
  integrated time = 1.1184 s
  apparent mean after this poling, unlimited record = 1.1248 s
window or poling time 10000 s:
  Phi = 5.6419e-04
  charge left after unlimited poling = 9.991e-06 uC/cm2
  integrated time = 11.2738 s
  apparent mean after this poling, unlimited record = 11.2802 s
loss/(strength*omega) at 1 Hz = 0.0199 s
loss/(strength*omega) at 0.01 Hz = 0.2723 s
loss/(strength*omega) at 0.0001 Hz = 2.8110 s
sd of ln tau' = 3.1416 = 1.364 decades
decay: <ln(t/tau)> = -0.57722
decay: exp<ln t> = 5.615 ms
Debye control: integral/tau = 1.000000
alpha 0.3: integral/growth law = 0.999999
alpha 0.5: integral/growth law = 1.000000
alpha 0.8: integral/growth law = 1.000000
barrier sd = 0.0812 eV
cut 0.2 eV above median: mean = 0.2988 s, <u> = -0.1313
cut 0.3 eV above median: mean = 2.1016 s, <u> = -0.0262
cut 0.4 eV above median: mean = 14.5732 s, <u> = -0.0049
rough conductivity = 1e-17 S/cm
leakage = absorption current at 62.9 s of poling
rough breakdown 3 MV/cm, margin = 30
rough dipole 1.7 D: energy/kT = 0.0319, saturation = 6.8e-05
rough attempt time = 1e-13 s, median barrier = 0.655 eV
drift of tau = 8.4 % per K
spectral weight below attempt time = 2.0e-06
rough injection barrier = 2.0 eV, tunnel exponent = 1249
thermionic current = 4.0e-26 A/cm2, ohmic = 1.0e-12 A/cm2
RC of 1 mm2 pad with 50 ohm = 22.1 ns
all good
```
